\section*{Pitch walking from half-order satellites of etched Ge fins}

\subsection*{Question}

I have a row of parallel Ge fins on Si, all etched from one blanket Ge layer. The design pitch is $P=$ 40 nm, and each fin is a rectangular bar of width $w=$ 12 nm. Every second fin is displaced by the same unknown distance $\delta$ along $x$, the direction normal to the fin walls. The centre-to-centre distances therefore alternate between $P+\delta$ and $P-\delta$.

I scan the scattering vector along $x$ through an in-plane Bragg peak of the Ge. The peak sits at $G$ on the $x$ axis, and I write $Q=G+q$, so that $q$ is measured from the Ge peak. Satellites appear at multiples of $2\pi/P$, and further ones appear halfway between them. After correction for background, resolution and instrument factors, the peak height at $q=\pi/P$ is 0.8\% of the peak height at $q=2\pi/P$. The true ratio lies within 5\% of this reading, in relative terms.

Please use the following model.
\begin{itemize}
\item Scattering is single, without absorption, and coherent over the illuminated fins.
\item The Ge is one crystal, and etching leaves the remaining atoms where they were in the blanket layer.
\item The Si contributes nothing at the satellites.
\item The Ge planes normal to $x$ have an assumed spacing $d=$ 0.2 nm, and the reflection has $G=2\pi/d$.
\item Every plane of a fin scatters with the same amplitude $f$, constant over the scan.
\end{itemize}

How large is $|\delta|$? A colleague says that the phase between neighbouring fins must contain $Q\delta$, because $Q$ is the physical scattering vector. I had used $q\delta$. Which is right?

\subsection*{Answer}

The displacement is $|\delta|=$ 2.0 nm, which is 10 plane spacings. The phase to use is $q\delta$: etching displaces the walls of the fins, while the lattice inside them stays in register. The derivation below starts from the positions of the planes.

\subsubsection*{1. Amplitude of one fin}

I use the sign convention in which a plane at $x$ contributes $f\,e^{iQx}$. All planes belong to one crystal, so with the origin on a plane each $x$ is a whole multiple of $d$. Since $G=2\pi/d$,
\begin{equation}
e^{iQx}=e^{iGx}e^{iqx}=e^{iqx}.
\label{eq:register}
\end{equation}
The Bragg vector drops out for every plane, whichever fin the plane is in.

A fin contains $N=w/d=$ 60 planes. With its first plane at the origin, its amplitude is a geometric sum:
\begin{equation}
F(q)=f\sum_{j=0}^{N-1}e^{iqjd}
= f\,e^{iq(N-1)d/2}\,\frac{\sin(qw/2)}{\sin(qd/2)} .
\label{eq:fin}
\end{equation}
If the first plane is at $x_0$ instead, the amplitude is $e^{iqx_0}F(q)$.

\subsubsection*{2. Amplitude of a pair, and where the satellites lie}

The repeating unit is a pair of fins with period $2P$. In pair number $l$ the first planes lie at $2lP$ and at $(2l+1)P+\delta$. Here $P$ is 200 plane spacings, and $\delta=nd$ with whole $n$, because a fin begins on a plane. For $K$ pairs the total amplitude is
\begin{equation}
A(q)=F(q)\left[1+e^{iq(P+\delta)}\right]\sum_{l=0}^{K-1}e^{2iqlP}.
\label{eq:total}
\end{equation}
The last sum has its largest modulus, $K$, when all its terms are equal. This requires $2qP=2\pi m$, so the satellites lie at
\begin{equation}
q_m=\frac{\pi m}{P},\qquad m \text{ a whole number}.
\label{eq:positions}
\end{equation}
The first two positions are $q_1=$ 0.0785 nm$^{-1}$ and $q_2=$ 0.157 nm$^{-1}$. Even $m$ gives the multiples of $2\pi/P$ that belong to the design pitch. Odd $m$ gives the half orders.

\subsubsection*{3. Intensity of the two kinds of satellite}

At $q_m$ the design pitch contributes the factor $e^{iq_mP}=(-1)^m$. For odd $m$ the bracket in \eqref{eq:total} becomes $1-e^{iq_m\delta}$, and
\begin{equation}
\left|1-e^{iq_m\delta}\right|^2=2-2\cos(q_m\delta)=4\sin^2\frac{q_m\delta}{2}.
\end{equation}
For even $m$ the sign of the exponential is positive, and the sine is replaced by a cosine. The peak heights are therefore
\begin{equation}
I_m=K^2|F(q_m)|^2\times
\begin{cases}
4\sin^2(q_m\delta/2), & m \text{ odd},\\[2pt]
4\cos^2(q_m\delta/2), & m \text{ even}.
\end{cases}
\label{eq:intensity}
\end{equation}
With $\delta=0$ the odd satellites vanish, because neighbouring fins then cancel at these positions. Both expressions are even in $\delta$, so the heights give $|\delta|$ and leave its sign open. From here on $\delta$ stands for the magnitude.

\subsubsection*{4. The measured ratio as an equation for the displacement}

Define $\theta=q_1\delta/2=\pi\delta/(2P)$. Since $q_2=2q_1$, the ratio of the two heights is
\begin{equation}
R=\frac{I_1}{I_2}
=\left|\frac{F(q_1)}{F(q_2)}\right|^2
\frac{\sin^2\theta}{\cos^2 2\theta}.
\label{eq:ratio}
\end{equation}
The factors $f$ and $K$ have cancelled. The fin amplitudes simplify through $\sin 2a=2\sin a\cos a$, applied to the numerator and the denominator of \eqref{eq:fin}:
\begin{equation}
\left|\frac{F(q_2)}{F(q_1)}\right|
=\frac{\cos(\pi w/2P)}{\cos(\pi d/2P)} .
\label{eq:formratio}
\end{equation}
For the given fins this quotient is 0.891. Now collect the known quantities in
\begin{equation}
\kappa=\sqrt{R}\,\frac{\cos(\pi w/2P)}{\cos(\pi d/2P)},
\qquad\text{so that}\qquad
\frac{\sin\theta}{|\cos2\theta|}=\kappa .
\label{eq:kappa}
\end{equation}
The reading gives $\kappa=$ 0.0797, a pure number.

\subsubsection*{5. Choosing the branch and solving}

The fins do not overlap, so $\delta<P-w=$ 28 nm. This is less than $P$, hence $\theta<\pi/2$ and $s=\sin\theta$ lies between 0 and 1. With $\cos2\theta=1-2s^2$ there are two ranges to examine.

If $\theta>\pi/4$, then $|\cos2\theta|=2s^2-1$. For $s\le1$,
\begin{equation}
s-(2s^2-1)=(1-s)(1+2s)\ge0,
\end{equation}
so the left side of \eqref{eq:kappa} is at least 1. The measured $\kappa$ is below 1, also at the upper end of the stated uncertainty, and this range is excluded. At $\theta=\pi/4$ the even satellite vanishes, which the finite reading excludes too.

The remaining range is $\theta<\pi/4$. There \eqref{eq:kappa} reads $s=\kappa(1-2s^2)$, or
\begin{equation}
2\kappa s^2+s-\kappa=0 .
\end{equation}
Its positive root gives the displacement:
\begin{equation}
\delta=\frac{2P}{\pi}\arcsin\!\left(\frac{\sqrt{1+8\kappa^2}-1}{4\kappa}\right).
\label{eq:solution}
\end{equation}
Here $s=$ 0.0787 and $\theta=$ 0.0788 rad. The prefactor $2P/\pi$ is 25.5 nm, so
\begin{equation}
\delta=2.006\ \text{nm},\qquad
\frac{\delta}{d}=10.03.
\end{equation}

\subsubsection*{6. Which whole number of planes fits?}

In the model $n=\delta/d$ is whole. On the branch $\theta<\pi/4$, the factor $\sin^2\theta$ grows and $\cos^2(2\theta)$ falls as $\delta$ increases, so $R$ in \eqref{eq:ratio} grows with every added plane. It suffices to evaluate the nearest whole number and its two neighbours:

\begin{center}
\begin{tabular}{ccc}
\hline
$n$ & $\delta$ in nm & $R$ in \% \\
\hline
9 & 1.8 & 0.641 \\
10 & 2.0 & 0.795 \\
11 & 2.2 & 0.966 \\
\hline
\end{tabular}
\end{center}

The reading with its uncertainty covers the interval from 0.760\% to 0.840\%. The middle row lies inside, the first lies below and the last lies above. Because $R$ is monotonic on this branch and the other branch is excluded, $n=$ 10 is the one whole number that fits.

The centre-to-centre distances are thus 42.0 nm and 38.0 nm. Subtracting one fin width from each gives the open spaces, 30.0 nm and 26.0 nm. Neighbouring spaces differ by $2\delta=$ 4.0 nm. If pitch walking is quoted as this difference, it is twice the $\delta$ used here.

\subsubsection*{7. What about your colleague's phase?}

For a displacement by whole planes, $G\delta=2\pi n$, and
\begin{equation}
\sin^2\frac{Q\delta}{2}=\sin^2\!\left(\pi n+\frac{q\delta}{2}\right)=\sin^2\frac{q\delta}{2}.
\end{equation}
The two phases then give the same intensity. They can part when the displacement is not a whole number of planes. Here are two examples.

\paragraph{The crystal itself is displaced.} Suppose that every second fin were a separate piece of crystal, moved rigidly by $u$ together with its atoms. Its planes would lie at $(2l+1)P+u+jd$, and \eqref{eq:register} would fail for them. Keeping $e^{iGu}$ in the sum gives, for odd $m$,
\begin{equation}
I_m^{\text{rigid}}=4\sin^2\frac{(G+q_m)u}{2}\,K^2|F(q_m)|^2.
\label{eq:rigid}
\end{equation}
This is your colleague's formula, and it belongs to this different object. Take an assumed $u=(n+1/4)d=$ 2.05 nm, a quarter of a plane more than the displacement found above. The satellite at $q_1$ would be 94 times as high as that of your etched fins. It would also differ from its partner on the other side of the Bragg peak, with $I_{1}/I_{-1}=$ 1.38. For etched fins \eqref{eq:intensity} gives equal heights at $q_1$ and $q_{-1}$, since $|F(q)|$ and the squared sine are both even in $q$.

\paragraph{The etched walls step along the fin.} Now let a displaced fin sit $n$ planes off over a fraction $1-p$ of its length and $n+1$ planes off over the fraction $p$, with its width unchanged. Let all displaced fins have the same $p$. Its mean displacement is $\bar\delta=(n+p)d$. The scan has no component of $q$ along the fin, so the amplitudes of the two parts add without a further phase. With $\varphi=q_md$, the factor $e^{iq_m\delta}$ is replaced by
\begin{equation}
S=(1-p)\,e^{in\varphi}+p\,e^{i(n+1)\varphi}.
\end{equation}
Expanding $|1-S|^2$ for an odd satellite gives
\begin{equation}
|1-S|^2=4(1-p)\sin^2\frac{n\varphi}{2}+4p\sin^2\frac{(n+1)\varphi}{2}-4p(1-p)\sin^2\frac{\varphi}{2}.
\label{eq:step}
\end{equation}
To second order in $\varphi$ the right side is
\begin{equation}
\varphi^2\left[(1-p)n^2+p(n+1)^2-p(1-p)\right]=\varphi^2(n+p)^2=(q_m\bar\delta)^2 .
\end{equation}
This is also the leading term of $4\sin^2(q_m\bar\delta/2)$. The formula with $q$ therefore holds to this order for the mean displacement, even when that mean is a fraction of a plane.

For $m=1$, $n=$ 10 and $p=1/2$, the values of \eqref{eq:step} and of $4\sin^2(q_1\bar\delta/2)$ differ by 31 parts per million. Inserting $Q$ in place of $q$ would turn the sine into a cosine at $p=1/2$, since $G\bar\delta/2=\pi(n+1/2)$. It would predict a satellite 150 times too high.

So keep $q\delta$ for fins cut from one crystal, with $q$ measured from the Ge Bragg peak. Under the premises of your model, the measured ratio then means that every second fin is displaced by 2.0 nm.